The constant energy relaxation time in warm-carrier theory

The balance and its assumption

Consider holes of charge e > 0 in a homogeneous field of magnitude E. The mobility μ is the ratio of drift velocity to field, T is the lattice temperature and Tₑ the carrier temperature. The carriers are non-degenerate, their density is fixed, and the state is steady. The power gained from the field per carrier then equals the power P lost to the lattice:

e μ E² = P = (3/2) k (Tₑ − T)/τ_E.   (1)

The second equality defines the energy relaxation time τ_E. As a definition it holds for any P, provided that τ_E may depend on Tₑ. The assumption enters in the next step, when τ_E is treated as a constant and (1) is read as an explicit formula for the heating,

Tₑ = T + 2 e μ τ_E E²/(3k).

Let the mobility depend on the field through Tₑ alone, μ = μ₀ (Tₑ/T)^s. To first order in E² this gives

μ = μ₀ (1 + βE²),   β = 2 s e μ₀ τ_E/(3kT).   (2)

The coefficient β has the sign of s. It contains the value of τ_E at Tₑ = T and no derivative of τ_E, so a smooth dependence of τ_E on Tₑ leaves β unchanged. The assumption first matters in the term of order E⁴.

The first correction for a general power law

Write θ = Tₑ/T and τ_E = τ₀ θ^r, where τ₀ is the relaxation time at Tₑ = T. Constant τ_E is the case r = 0. With the dimensionless heating parameter

x = 2 e μ₀ τ₀ E²/(3kT),

equation (1) becomes

θ − 1 = x θ^(s+r).   (3)

To first order θ = 1 + x. Inserting this on the right-hand side gives the second order,

θ = 1 + x + (s + r) x² + …

Raising this to the power s gives the mobility,

μ/μ₀ = 1 + s x + ½ s (3s + 2r − 1) x² + …   (4)

The linear term is βE². The quadratic term has two sources. The part with r = 0 comes from the curvature of the power law and from the feedback of the changed mobility on the heating. The part proportional to r is the correction sought:

δTₑ/T = r x²,   δμ/μ₀ = s r x².

Relative to the leading change βE² = s x, the mobility correction is r x. If τ_E falls as the carriers heat up, r is negative, and the correction opposes the leading change for either sign of s.

The exponent r for acoustic phonons

The exponent follows from a definite loss mechanism. Take one isotropic parabolic band of mass m and deformation-potential scattering by acoustic phonons with sound speed u. The phonons stay at temperature T, and their energies ħuq are small compared with kT and with the carrier energy ε. The isotropic part of the distribution is a Maxwellian at Tₑ.

Under these premises the phonon occupation is kT/(ħuq), and the scattering probability does not depend on q. Scattering is therefore isotropic, with a rate proportional to the density of final states. Hence 1/τ = v/l, where v = √(2ε/m) and the mean free path l depends on T but not on ε.

Each collision changes the energy by +ħuq or −ħuq. For isotropic scattering between states of equal wavenumber K, the mean of q² is 2K². Half the mean square energy step times the collision rate is the diffusion coefficient in energy,

D(ε) = ½ u² ħ² (2K²)/τ = 2 m u² ε/τ(ε).

Let g(ε) ∝ √ε be the density of states and f the occupation. The particle current along the energy axis must vanish when f ∝ exp(−ε/kT), which fixes its drift part:

J = −g D (df/dε + f/kT).

The energy of the carriers changes at the rate ∫J dε, so P is −∫J dε divided by ∫g f dε. For f ∝ exp(−ε/kTₑ) this is

P = ⟨D⟩ (1/kT − 1/kTₑ),

where ⟨…⟩ is the average with weight g f. The required average is ⟨ε^(3/2)⟩ = (4/√π)(kTₑ)^(3/2), and therefore

P = 8 u² √(2m/π) √(kTₑ) (Tₑ − T)/(l T).

The same mean free path fixes the mobility if acoustic phonons also dominate momentum relaxation:

μ = (e/m) ⟨ετ⟩/⟨ε⟩ = 4 e l/(3 √(2π m kTₑ)).

This gives s = −1/2. Eliminating l in favour of μ₀, the mobility at Tₑ = T, also removes the mass:

P = [32 e u²/(3π μ₀)] θ^(1/2) (θ − 1).

Comparison with the definition in (1) yields

τ_E = τ₀ θ^(−1/2),   τ₀ = 9π μ₀ kT/(64 e u²).

Thus r = −1/2. Hotter carriers collide more often and exchange larger phonon energies, so that the loss rate grows faster than Tₑ − T.

With s = r = −1/2, equation (3) reads θ(θ − 1) = x, and its physical root is

θ = ½ [1 + √(1 + 4x)],   x = (3π/32)(μ₀E/u)².   (5)

The mobility expansion (4) becomes

μ/μ₀ = 1 − x/2 + (7/8) x² + …

A constant τ_E with the same τ₀ gives 5/8 in place of 7/8. The first correction from dropping the assumption is therefore

δμ/μ₀ = +x²/4,   δTₑ/T = −x²/2.

Constant τ_E overestimates the heating at this order, and so overestimates the fall of the mobility.

Size in p-type germanium at low temperature

Apply the model to p-type Ge at T = 100 K in fields from 10 to 100 V/cm. The low-field mobility μ₀ = 20000 cm²/(V s) and the sound speed u = 5000 m/s are assumed parameters, and the results below belong to the model that they define. They give

τ₀ = 305 ps,   β = −2.36 × 10⁻⁴ cm²/V².

At 10 V/cm the heating parameter is x = 0.0471. The leading mobility change βE² is −2.36 percent, and the first correction x²/4 amounts to 0.056 percent of μ₀. The correction thus removes 2.4 percent of the leading change.

At higher fields the expansion has to be given up. The square root in (5) has a branch point at x = −1/4, so the series in x diverges for x > 1/4. In the model this happens above

E = (u/μ₀) √(8/(3π)) = 23.0 V/cm.

At 100 V/cm the term x²/4 would be 5.55, larger than the entire low-field mobility ratio of 1. The effect of the assumption must then be found from the full roots of (3). For constant τ_E one sets θ = w² and solves w³ − w = x. For the acoustic τ_E one uses (5). Both calculations share the same μ₀, τ₀ and s = −1/2.

| E (V/cm) | x | Tₑ (K), constant τ_E | Tₑ (K), acoustic τ_E | μ/μ₀, constant τ_E | μ/μ₀, acoustic τ_E | Difference (percent of μ₀) |
|---|---|---|---|---|---|---|
| 10 | 0.0471 | 105 | 105 | 0.978 | 0.978 | 0.0460 |
| 20 | 0.188 | 117 | 116 | 0.923 | 0.928 | 0.467 |
| 50 | 1.18 | 186 | 170 | 0.733 | 0.768 | 3.55 |
| 100 | 4.71 | 351 | 273 | 0.533 | 0.605 | 7.20 |

At the lowest field the full difference is somewhat smaller than the x²/4 estimate, because the next term in the difference of the two series is negative. At the highest field the assumption raises the calculated carrier temperature by 78.6 K and lowers the calculated mobility by 11.9 percent of its acoustic value.

The two closures also differ in their high-field laws. For x ≫ 1, (5) gives θ → x^(1/2), so the drift velocity μE grows as E^(1/2). Constant τ_E gives θ → x^(2/3) and a drift velocity growing as E^(1/3).

Consequences for reading β from a mobility curve

Suppose that β is estimated from one finite field as (μ/μ₀ − 1)/E². By (4), this estimate equals

β [1 + ½ (3s + 2r − 1) x + …].

For the acoustic model the bracket is 1 − (7/4)x, and for constant τ_E it is 1 − (5/4)x. At 10 V/cm the full roots put the magnitude of the estimate 7.4 percent below that of β in the acoustic model and 5.5 percent below it for constant τ_E. Extrapolation to E² → 0 removes both deviations, and equation (2) then yields τ₀, the relaxation time at equilibrium.

The energy-loss premise

The exponent r = −1/2 rests on energy loss to acoustic phonons. A carrier can also emit an optical phonon if its energy exceeds ħω_TO. The compiled TO frequency of Ge is 300.9 cm⁻¹ (Ioffe Institute, 300 K), and using it at the present temperature gives ħω_TO = 37.3 meV. With y = ħω_TO/(kTₑ), the fraction of a Maxwellian above this energy is

erfc(√y) + 2 √(y/π) exp(−y).

At the acoustic-model temperatures it rises from 4.0 percent at 10 V/cm to 37 percent at 100 V/cm. For these carriers the model omits an open loss channel. Including it requires adding its power to P and recomputing τ_E(Tₑ) from the definition in (1). The general correction s r x² keeps its form, with r now the logarithmic derivative d ln τ_E/d ln Tₑ at Tₑ = T and with τ₀ the corresponding equilibrium value.